**Exact and impulse deflections for $V=C/r^2$**

With $E_c$ the energy of relative motion, $p$ the impact parameter and $g=C/(E_cp^2)$, the exact deflection is $\pi[1-(1+g)^{-1/2}]$ and the first impulse approximation is $\pi g/2$. At $g=1$ the output shows 52.721° and 90.000°. The program asserts the exact formula at $g=0.3$, 1 and 3 against a numerical scattering integral and against Newton's equations for both particles. The same orbits test the closest approach, energy transfer and laboratory angle, and a straight-line force integral tests the impulse formula. Finite differences of the scattering integral test the first three series coefficients. For 3 keV boron in silicon, the output gives an energy transfer of 479 eV at the exact angle and 1215 eV at the impulse angle. The full Ziegler-Biersack-Littmark potential gives 53.95° by the scattering integral, which the program asserts against an orbit, and 84.51° by the impulse integral. The program also prints estimates of electronic loss, the least quantum spread, the push of a neighbour 0.24 nm from the path, and thermal displacement; of these printed estimates the last is the largest. The neighbour estimate is not representative of silicon: a straight path close to one atom passes within about 0.19 nm of a bonded neighbour, often much nearer, and the push is then larger.

## Verification by program

```python
"""Deflection by the repulsive potential V(r) = C/r^2.

Result under test, with g = C/(Ec p^2):
  exact centre-of-mass deflection  theta  = pi*(1 - 1/sqrt(1 + g))
  first impulse approximation      theta1 = pi*g/2
so C = Ec p^2 (g = 1) gives 52.7 degrees and 90 degrees.
Ec: energy of relative motion; p: impact parameter; mu: reduced mass.
theta1 is the transverse impulse on the straight path divided by mu*v.
Example: boron at 3 keV in silicon; lengths in nm, energies in eV.
ZBL is the Ziegler-Biersack-Littmark universal screened potential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

nodes, weights = np.polynomial.legendre.leggauss(300)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights
deg = np.degrees


def slope_of(potential, r):
    h = 1e-5 * r
    return (potential(r + h) - potential(r - h)) / (2 * h)


def scattering_integral(potential, energy, p):
    """Classical deflection for a general central potential."""
    def radial(u):
        return 1 - potential(p / u) / energy - u**2
    u_max = brentq(radial, 1e-6, 3.0, xtol=1e-15, rtol=1e-15)
    u = u_max * (1 - nodes**2)
    integrand = 2 * u_max * nodes / np.sqrt(radial(u))
    return np.pi - 2 * np.sum(weights * integrand)


def impulse_angle(potential, energy, p):
    """Transverse force integrated along the undeflected straight line."""
    alpha = 0.5 * np.pi * nodes
    x = p * np.tan(alpha)
    r = np.hypot(x, p)
    force = -slope_of(potential, r) * p / r
    dx = 0.5 * np.pi * weights * p / np.cos(alpha)**2
    return 2 * np.sum(force * dx) / (2 * energy)


def collide(scaled_potential, m1, m2):
    """Newton's equations in the laboratory; p = 1 and initial speed = 1.

    scaled_potential is V/Ec as a function of r/p.
    """
    mu = m1 * m2 / (m1 + m2)
    start = 1000.0

    def motion(t, s):
        d = s[0:2] - s[4:6]
        r = np.hypot(d[0], d[1])
        f = -0.5 * mu * slope_of(scaled_potential, r) * d / r
        return np.concatenate((s[2:4], f / m1, s[6:8], -f / m2))

    def nearest(t, s):
        return np.dot(s[0:2] - s[4:6], s[2:4] - s[6:8])
    nearest.direction = 1
    s0 = np.array([-start, 1, 1, 0, 0, 0, 0, 0], dtype=float)
    sol = solve_ivp(motion, (0, 2 * start), s0, method="DOP853",
                    rtol=1e-10, atol=1e-11, max_step=2.0, events=nearest)
    assert sol.success and len(sol.y_events[0]) == 1
    s, c = sol.y[:, -1], sol.y_events[0][0]
    rel = s[2:4] - s[6:8]
    return (np.arctan2(rel[1], rel[0]), np.arctan2(s[3], s[2]),
            m2 * np.dot(s[6:8], s[6:8]) / m1,
            np.hypot(c[0] - c[4], c[1] - c[5]))


def exact_angle(g):
    return np.pi * (1 - 1 / np.sqrt(1 + g))


def lab_angle(theta, m1, m2):
    return np.arctan2(np.sin(theta), np.cos(theta) + m1 / m2)


# Exact deflection, impulse result and laboratory kinematics
M1, M2 = 11.0, 28.0
kin = 4 * M1 * M2 / (M1 + M2)**2
for g in (0.3, 1.0, 3.0):
    def inverse_square(r, g=g):
        return g / r**2
    by_integral = scattering_integral(inverse_square, 1.0, 1.0)
    th, psi, fraction, r_near = collide(inverse_square, M1, M2)
    assert abs(by_integral - exact_angle(g)) < 1e-8
    assert abs(th - exact_angle(g)) < 2e-5
    assert abs(r_near - np.sqrt(1 + g)) < 2e-5
    assert abs(fraction - kin * np.sin(exact_angle(g) / 2)**2) < 2e-5
    assert abs(psi - lab_angle(exact_angle(g), M1, M2)) < 2e-5
    assert abs(impulse_angle(inverse_square, 1.0, 1.0) - np.pi*g/2) < 1e-7
    if g == 1.0:
        theta_orbit, theta_integral = th, by_integral
        theta_impulse = impulse_angle(inverse_square, 1.0, 1.0)
theta = exact_angle(1.0)
assert abs(deg(theta) - 52.7) < 0.05
assert abs(deg(theta_impulse) - 90) < 1e-4


# Series in g: coefficients from the integral, then the sum at g = 1
def theta_of(g):
    return scattering_integral(lambda r: g / r**2, 1.0, 1.0)


h = 0.01
first = (theta_of(h) - theta_of(-h)) / (2 * h)
second = (theta_of(h) + theta_of(-h)) / (2 * h**2)
h = 0.05
third = ((theta_of(h) - theta_of(-h)) / (2 * h) - np.pi / 2) / h**2
assert abs(first - np.pi / 2) < 2e-4
assert abs(second + 3 * np.pi / 8) < 2e-4
assert abs(third - 5 * np.pi / 16) < 5e-3
coefficient, total, partial = 1.0, 0.0, []
for k in range(1, 2001):
    coefficient *= (-0.5 - k + 1) / k
    total -= np.pi * coefficient
    partial.append(total)
assert abs(0.5 * (partial[-1] + partial[-2]) - theta_orbit) < 1e-4
g_ten = brentq(lambda g: np.pi * g / 2 / theta_of(g) - 1.1, 0.01, 1)

# Boron in silicon: inverse-square match to the ZBL potential
Z1, Z2, E = 5, 14, 3000.0
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
a0 = const.physical_constants["Bohr radius"][0] * 1e9
u_eV = const.physical_constants[
    "atomic mass constant energy equivalent in MeV"][0] * 1e6
hbarc = const.hbar * const.c / const.e * 1e9
kB = const.k / const.e
a = (9 * np.pi**2 / 128)**(1 / 3) * a0 / (Z1**0.23 + Z2**0.23)
terms = ((0.1818, 3.2), (0.5099, 0.9423), (0.2802, 0.4028),
         (0.02817, 0.2016))


def zbl(r):
    return Z1 * Z2 * e2 / r * sum(c * np.exp(-d * r / a) for c, d in terms)


best = minimize_scalar(lambda r: -r**2 * zbl(r), bounds=(0.2*a, 6*a),
                       method="bounded", options={"xatol": 1e-10})
r_match, C = best.x, -best.fun
assert abs(r_match * slope_of(zbl, r_match) / zbl(r_match) + 2) < 1e-4
radii = np.geomspace(0.001 * a, 100 * a, 4000)
assert np.all(radii**2 * zbl(radii) <= C * (1 + 1e-9))
Ec = E * M2 / (M1 + M2)
p = np.sqrt(C / Ec)
r0 = np.sqrt(2) * p
T_max = kin * E
T_exact = T_max * np.sin(theta / 2)**2
T_impulse = T_max * np.sin(theta_impulse / 2)**2

# Effect of the full screened potential
theta_zbl = scattering_integral(zbl, Ec, p)
zbl_orbit = collide(lambda r: zbl(r * p) / Ec, M1, M2)[0]
assert abs(theta_zbl - zbl_orbit) < 2e-5
impulse_zbl = impulse_angle(zbl, Ec, p)
assert impulse_zbl > theta_zbl
neighbour = 0.24
theta_neighbour = impulse_angle(zbl, Ec, neighbour)

# Electronic loss: Lindhard-Scharff stopping, Oen-Robinson local form
v_ratio = np.sqrt(2 * E / (M1 * u_eV)) / const.fine_structure
stopping = (8 * np.pi * e2 * a0 * Z1**(1 / 6) * Z1 * Z2
            / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * v_ratio)


def local_loss(r):
    return stopping * 0.3**2 / (2*np.pi*a**2) * np.exp(-0.3 * r / a)


area_sum = quad(lambda r: 2 * np.pi * r * local_loss(r), 0, 200 * a)[0]
assert abs(area_sum / stopping - 1) < 1e-6
Q = local_loss(r0)
shift_loss = exact_angle(C / ((Ec - Q) * p**2)) - theta

# Quantum spread of an uncorrelated Gaussian packet
mu_eV = M1 * M2 / (M1 + M2) * u_eV
lambdabar = hbarc / np.sqrt(2 * mu_eV * Ec)
dp = 1e-4 * p
angle_slope = (scattering_integral(lambda r: C / r**2, Ec, p + dp)
               - scattering_integral(lambda r: C / r**2, Ec, p - dp))/(2*dp)
assert abs(angle_slope * p + np.pi / (2 * np.sqrt(2))) < 1e-5
packet = minimize_scalar(
    lambda q: np.hypot(angle_slope * np.exp(q) * p,
                       lambdabar / (2 * np.exp(q) * p)),
    bounds=(-10, 1), method="bounded")
spread = packet.fun
assert abs(spread / np.sqrt(abs(angle_slope) * lambdabar) - 1) < 1e-4

# Thermal displacement along one axis, from the Debye mode sum
debye_T, temperature = 500.0, 300.0
eD, kT = kB * debye_T, kB * temperature
modes = quad(lambda w: w / np.tanh(w / (2 * kT)), 0, eD)[0]
u_rms = np.sqrt(3 * hbarc**2 / (2 * M2 * u_eV * eD**3) * modes)
bose = quad(lambda x: x / np.expm1(x), 0, eD / kT)[0]
u_check = np.sqrt(3 * hbarc**2 / (M2 * u_eV * eD)
                  * (0.25 + (kT / eD)**2 * bose))
assert abs(u_rms / u_check - 1) < 1e-7
assert u_rms < p
theta_closer = exact_angle(C / (Ec * (p - u_rms)**2))
theta_farther = exact_angle(C / (Ec * (p + u_rms)**2))

print(f"Exact deflection, formula: {deg(theta):.3f} deg")
print(f"Exact deflection, scattering integral: {deg(theta_integral):.3f} deg")
print(f"Exact deflection, two-body orbit: {deg(theta_orbit):.3f} deg")
print(f"First impulse deflection: {deg(theta_impulse):.3f} deg")
print(f"Impulse / exact: {theta_impulse / theta:.3f}")
print(f"Impulse read by arctangent: {deg(np.arctan(theta_impulse)):.1f} deg")
print(f"Impulse read by chord: {deg(2*np.arcsin(theta_impulse/2)):.1f} deg")
for n in range(6):
    print(f"Series at g=1, {n + 1} term(s): {deg(partial[n]):.2f} deg")
print(f"g where impulse is 10 percent high: {g_ten:.3f}")
print(f"p/sqrt(C/Ec) at that g: {1 / np.sqrt(g_ten):.2f}")
print(f"Boron, silicon charge numbers: {Z1}, {Z2}")
print(f"Boron, silicon rounded masses: {M1:.0f}, {M2:.0f} u")
print(f"Ion energy E: {E:.0f} eV")
print(f"Relative energy Ec: {Ec:.1f} eV")
print(f"e^2 (Gaussian): {e2:.4f} eV nm")
print(f"Screening length a: {a:.5f} nm")
print(f"Matching radius: {r_match:.5f} nm")
print(f"C: {C:.4f} eV nm^2")
print(f"Impact parameter p: {p:.5f} nm")
print(f"Closest approach, inverse square: {r0:.5f} nm")
print(f"Kinematic factor: {kin:.4f}")
print(f"Largest energy transfer: {T_max:.1f} eV")
print(f"Energy transfer, exact angle: {T_exact:.1f} eV")
print(f"Energy transfer, impulse angle: {T_impulse:.1f} eV")
print(f"Transfer ratio impulse/exact: {T_impulse / T_exact:.3f}")
print(f"Lab angle, exact: {deg(lab_angle(theta, M1, M2)):.2f} deg")
print(f"Lab angle, impulse: {deg(lab_angle(theta_impulse, M1, M2)):.2f} deg")
print(f"Full ZBL exact deflection: {deg(theta_zbl):.2f} deg")
print(f"Full ZBL impulse deflection: {deg(impulse_zbl):.2f} deg")
print(f"Assumed neighbour-to-path distance: {neighbour:.2f} nm")
print(f"Deflection by neighbour: {deg(theta_neighbour):.4f} deg")
print(f"Ion speed / Bohr speed: {v_ratio:.4f}")
print(f"Electronic stopping cross section: {stopping:.4f} eV nm^2")
print(f"Electronic loss in collision: {Q:.1f} eV")
print(f"Electronic loss / Ec: {100 * Q / Ec:.2f} percent")
print(f"Angular scale of electronic loss: {deg(shift_loss):.2f} deg")
print(f"Reduced de Broglie wavelength: {lambdabar:.3e} nm")
print(f"Minimum packet angular spread: {deg(spread):.2f} deg")
print(f"Debye temperature (rough): {debye_T:.0f} K")
print(f"Target temperature: {temperature:.0f} K")
print(f"Thermal rms displacement, one axis: {u_rms:.5f} nm")
print(f"Deflection at p minus rms: {deg(theta_closer):.1f} deg")
print(f"Deflection at p plus rms: {deg(theta_farther):.1f} deg")
print("verified")
```

Printed output:

```
Exact deflection, formula: 52.721 deg
Exact deflection, scattering integral: 52.721 deg
Exact deflection, two-body orbit: 52.721 deg
First impulse deflection: 90.000 deg
Impulse / exact: 1.707
Impulse read by arctangent: 57.5 deg
Impulse read by chord: 103.5 deg
Series at g=1, 1 term(s): 90.00 deg
Series at g=1, 2 term(s): 22.50 deg
Series at g=1, 3 term(s): 78.75 deg
Series at g=1, 4 term(s): 29.53 deg
Series at g=1, 5 term(s): 73.83 deg
Series at g=1, 6 term(s): 33.22 deg
g where impulse is 10 percent high: 0.135
p/sqrt(C/Ec) at that g: 2.72
Boron, silicon charge numbers: 5, 14
Boron, silicon rounded masses: 11, 28 u
Ion energy E: 3000 eV
Relative energy Ec: 2153.8 eV
e^2 (Gaussian): 1.4400 eV nm
Screening length a: 0.01427 nm
Matching radius: 0.02332 nm
C: 0.6480 eV nm^2
Impact parameter p: 0.01734 nm
Closest approach, inverse square: 0.02453 nm
Kinematic factor: 0.8100
Largest energy transfer: 2430.0 eV
Energy transfer, exact angle: 479.1 eV
Energy transfer, impulse angle: 1215.0 eV
Transfer ratio impulse/exact: 2.536
Lab angle, exact: 38.55 deg
Lab angle, impulse: 68.55 deg
Full ZBL exact deflection: 53.95 deg
Full ZBL impulse deflection: 84.51 deg
Assumed neighbour-to-path distance: 0.24 nm
Deflection by neighbour: 0.0393 deg
Ion speed / Bohr speed: 0.1049
Electronic stopping cross section: 0.7123 eV nm^2
Electronic loss in collision: 29.9 eV
Electronic loss / Ec: 1.39 percent
Angular scale of electronic loss: 0.45 deg
Reduced de Broglie wavelength: 3.505e-05 nm
Minimum packet angular spread: 2.71 deg
Debye temperature (rough): 500 K
Target temperature: 300 K
Thermal rms displacement, one axis: 0.00819 nm
Deflection at p minus rms: 96.0 deg
Deflection at p plus rms: 31.1 deg
verified
```
